Classical Escape of Isotropic Free Electrons over a Step Barrier

An electron in an aluminium gate has a kinetic energy of 16.2 eV. The step into the neighbouring SiO₂ is 14.9 eV high, so the electron has 1.3 eV to spare. Yet if its direction is random, the chance that classical motion carries it over the step is 2.05 %. Why is enough energy so seldom enough?

**1. One electron, moving straight at the step**

Let the emitter fill the region z < 0 and let the interface be the plane z = 0. The potential energy is 0 in the emitter and B beyond the interface. The electron has mass m on both sides and kinetic energy E inside the emitter. Both E and B are measured from the bottom of the emitter's band, where a free electron would be at rest.

For motion along +z, energy conservation gives the kinetic energy beyond the step:

K = E − B.

The electron crosses if K > 0, that is, if E > B. With E = 16.2 eV and B = 14.9 eV it crosses and keeps 1.3 eV. In one dimension, then, the opening number has no explanation. It must come from the other directions of motion.

**2. One electron, moving obliquely**

Let θ be the angle between the velocity and the outward normal +z. The momentum p has magnitude √(2mE), and its components normal and parallel to the interface are

p_z = p cosθ, p_∥ = p sinθ.

The interface is flat and uniform, so the potential energy depends on z alone. The force is −dV/dz along z and has no parallel component. Therefore p_∥ is conserved. Because the mass is the same on both sides, the parallel kinetic energy is conserved too:

p_∥²/(2m) = E sin²θ.

Subtracting this constant from the total energy leaves a separate conservation law for the normal motion:

p_z²/(2m) + V(z) = E − E sin²θ = E cos²θ.

The parallel energy cannot help the electron to climb. Escape requires motion toward the interface and enough normal energy:

cosθ > 0 and E cos²θ > B.

For E > B, these two conditions combine into

cosθ > c₀, where c₀ = √(B/E).

The first condition matters: squaring the cosine would otherwise admit electrons moving away from the interface.

For the aluminium example,

c₀ = √(14.9/16.2) = 0.959,

θ₀ = arccos c₀ = 16.5°.

The spare energy now has a clear meaning. At the edge of the escape cone the parallel energy is

E sin²θ₀ = E(1 − B/E) = E − B = 1.3 eV.

An electron may put at most 1.3 of its 16.2 eV into sideways motion if it is to escape. This is what makes the cone narrow.

Two limits test the condition. At E = B the critical angle is zero and the cone closes. For E ≫ B, c₀ tends to zero and the cone opens toward the whole forward hemisphere.

The angle can also be found numerically. Newton's equation for the normal motion, which separates from the parallel motion as shown above, was integrated over a smooth rise of height B for 4001 equally spaced values of cosθ from 0 to 1. The smallest value that crossed was 0.95900, against c₀ = 0.95904. The difference is less than the grid spacing of 0.00025. That the crossing value lies slightly below c₀ is an error of the finite time step, since exact motion would turn back there.

**3. All directions equally likely**

Now take many electrons of the same energy E, with directions uniform over the full sphere. Each is counted once and has one attempt to leave. It suffers no collision on the way and does not return from the back of the emitter. Classically, every electron inside the cone crosses.

Uniform directions mean equal probability per solid angle, not per angle θ. The element of solid angle is sinθ dθ dφ and the full sphere has 4π, so

dP = sinθ dθ dφ/(4π).

The escape condition does not involve φ. Integration over φ from 0 to 2π gives

dP = ½ sinθ dθ.

Set c = cosθ. Then dc = −sinθ dθ. The minus sign is absorbed by integrating from smaller to larger c, and the probability per unit c is the constant ½ on −1 ≤ c ≤ 1. As a check, ½ × 2 = 1.

The escape fraction is the probability in the interval from c₀ to 1:

f = ½ ∫ from c₀ to 1 of dc = ½(1 − c₀).

Inserting c₀ gives the result:

f = ½[1 − √(B/E)] for E ≥ B,

f = 0 for E < B.

The square root comes from the relation between speed and energy; the factor ½ comes from counting all directions, half of which point away from the interface.

For the example,

f = ½(1 − 0.95904) = 0.0205.

This is the 2.05 % of the opening. A simulation with 100000 random directions, each followed by Newton's equations, gave 0.0204. The standard sampling error at this fraction is about 0.00045, so the two agree. The same test at E = 2B and E = 4B agreed with the formula within four standard sampling errors. At E = 0.9B, none of the 4001 directions on the grid crossed.

**4. Limits of the result**

For E ≫ B, the root vanishes and f tends to ½. A barrier that costs almost nothing still does not collect the electrons that move away from it. The approach is slow: at E = 4B,

f = ½(1 − ½) = ¼.

Near threshold the formula is a small difference of two nearly equal numbers. To expose its size, write

f = (√E − √B)/(2√E)

and multiply numerator and denominator by √E + √B:

f = (E − B)/[2√E(√E + √B)]

= (E − B)/[2(E + √(EB))].

When E is close to B, the sum E + √(EB) is close to 2B, so the whole denominator is close to 4B. To leading order in the excess energy,

f ≈ (E − B)/(4B).

Thus the fraction starts linearly with the excess energy at fixed B. In the example,

f ≈ 1.3/(4 × 14.9) = 0.0218.

This is 6 % above the full result, relative to the full result. It is too large because the true denominator, 2(E + √(EB)), exceeds 4B when E > B.

The expansion also warns about the zero of energy. Suppose the photon energy, 4.5 eV, and the barrier above the Fermi level, 3.2 eV, were inserted in place of E and B. Their difference is still 1.3 eV, but the result would be

½[1 − √(3.2/4.5)] = 0.078,

nearly four times too large. The angle depends on the full kinetic energy, measured from the band bottom. The electron of the example started at the Fermi level, set here at 11.7 eV above the band bottom, and absorbed one photon, so

E = 11.7 + 4.5 = 16.2 eV,

B = 11.7 + 3.2 = 14.9 eV.

**5. Which electrons are in the denominator?**

The same cone gives different fractions when different populations are counted. If the denominator contains just the electrons moving toward the interface, it is half as large, and

f_forward = 1 − √(B/E) = 0.041.

This number has another use. Suppose the back face of a film reflects like a perfect mirror, and no energy or direction is lost inside. Electrons that started backward then return with cosθ reversed in sign. All those with |cosθ| > c₀ eventually leave, so the fraction of the whole population becomes 1 − c₀, twice f.

A third count uses the particles that strike the interface per unit time. In a uniform gas of speed v, electrons at angle θ arrive at a rate proportional to v cosθ. Steep directions therefore count more than grazing ones. The fraction of the incident flux that escapes is

f_flux = (∫ from c₀ to 1 of c dc)/(∫ from 0 to 1 of c dc).

The numerator is ½(1 − c₀²) and the denominator is ½, so

f_flux = 1 − c₀² = 1 − B/E.

For the example this is 1.3/16.2 = 0.080. The simulated directions, weighted by cosθ, also gave 0.080.

The two laws do not conflict. Since

1 − c₀² = (1 − c₀)(1 + c₀) = 2f(1 + c₀),

the flux fraction is larger than f by the factor 2(1 + c₀), here 3.92. Part of this factor, 2, comes from leaving out the backward electrons; the rest comes from weighting by the rate of arrival. The population law applies when a given set of excited electrons is followed and each is counted once. The flux law applies to the stream from a uniform isotropic gas onto the interface. It also applies to electrons excited uniformly through a gate much thicker than their mean free path λ, if the denominator holds those that reach the interface without a collision: they come from a depth of order λ cosθ, which gives the same weighting by cosθ.

The value 0.080 lies close to the wrong 0.078 of the previous section, but this is an accident of the parameters. The flux fraction is 1.3 eV divided by E, and E includes the Fermi energy. The wrong expression contains only the photon energy and the barrier above the Fermi level. A metal with another Fermi energy but the same two values would change the first number and leave the second as it is.

**6. Letting the masses differ**

Let the masses be m_in in the emitter and m_out beyond it, with

μ = m_out/m_in.

Suppose that mass and potential change together at the plane z = 0. The parallel momentum is still conserved, but the parallel kinetic energy is not. Beyond the interface it is

p_∥²/(2m_out) = (m_in/m_out) E sin²θ = E sin²θ/μ.

The energy left for normal motion must be positive:

E − B − E sin²θ/μ > 0.

Rearranging gives

sin²θ < μ(1 − B/E).

Since sin²θ = 1 − cos²θ, the critical cosine is now

c_μ = √[1 − μ(1 − B/E)].

The count of directions is unchanged, so

f_μ = ½{1 − √[1 − μ(1 − B/E)]}.

This holds for E ≥ B while the quantity under the outer root is not negative. If μ(1 − B/E) ≥ 1, all forward directions are allowed and f_μ = ½. Setting μ = 1 changes the root into √(B/E) and restores the earlier result.

A rough value for the oxide is μ = 0.5. Then

μ(1 − B/E) = 0.5 × 0.08025 = 0.0401,

f_μ = ½(1 − √0.9599) = 0.0101.

The fraction is about half its equal-mass value. This follows from the expansion √(1 − x) ≈ 1 − x/2 for small x, which gives f_μ ≈ μ(1 − B/E)/4. A lighter electron needs more kinetic energy to carry the same parallel momentum, so less remains for the normal motion.

**7. Letting the energies differ**

The result so far is for one energy. Light of photon energy hν also excites electrons from below the Fermi level, and these arrive with less than 16.2 eV.

As a simple model, let the excited energies e be spread uniformly from E_F to E_F + hν, where E_F is the Fermi energy. The upper end is E. Energies below B contribute nothing, so the average over all excited electrons is

⟨f⟩ = (1/hν) ∫ from B to E of ½[1 − √(B/e)] de.

The integral of 1 is e, and that of √B e^(−1/2) is 2√(Be). Hence

⟨f⟩ = [e − 2√(Be)]/(2hν), taken from B to E.

At the upper limit the bracket is E − 2√(BE). At the lower limit it is B − 2B = −B. Subtraction gives

⟨f⟩ = [E − 2√(BE) + B]/(2hν) = (√E − √B)²/(2hν).

For the example ⟨f⟩ = 0.0030, or 15 % of the single-energy fraction. The reduction has two parts. The share of excited electrons with energy above B is 1.3/4.5 = 0.29. Within that share, f rises almost linearly from zero, so its mean is about half its top value. Together these give about 0.15.

Near threshold, √E − √B ≈ (E − B)/(2√B), and therefore

⟨f⟩ ≈ (E − B)²/(8B hν).

At fixed B, the onset that was linear for one energy has become quadratic in the excess energy for this flat distribution.

**8. Letting the electron be a wave**

Classically, an electron inside the cone crosses with certainty. A wave can be partly reflected even when its energy is sufficient. For an abrupt step and equal masses, let k and q be the normal wave numbers before and after the step:

k = √(2mE cos²θ)/ħ, q = √[2m(E cos²θ − B)]/ħ.

Take an incident wave of amplitude 1, a reflected amplitude r and a transmitted amplitude t. Continuity of the wave and of its slope at z = 0 requires

1 + r = t,

k(1 − r) = qt.

Multiply the first equation by k and add it to the second. The terms in r cancel, leaving 2k = (k + q)t, so

t = 2k/(k + q).

The particle flux is proportional to wave number times squared amplitude. The transmission probability is therefore

T = (q/k)t² = 4kq/(k + q)².

At normal incidence in the example, T = 0.688. It falls to zero at the edge of the cone, where q = 0. Averaging over the cone means replacing ½∫dc by ½∫T dc. This gives 0.0107, which is 52 % of the classical fraction.

The amount of reflection depends on how abrupt the step is. The Schrödinger equation was also integrated at normal incidence for the smooth potential

V(z) = B/[1 + exp(−z/a)].

With a = 0.001 nm the transmission was 0.689, close to the abrupt-step formula. With a = 0.10 nm it was 0.999. This shows that reflection can nearly vanish at normal incidence when the rise is gradual; it does not establish the same value near the edge of the cone, where the transmitted wave becomes slow.

**9. A field in the oxide**

Let a field of 1.0 MV/cm pull electrons away from the metal. It exerts a force F of 0.1 eV/nm. An electron at distance x from the metal is also attracted by its image charge, at distance 2x. In a medium of permittivity ε the attraction is e²/(16πεx²), which corresponds to a potential energy −A/x with A = e²/(16πε). The barrier becomes

V(x) = B − A/x − Fx.

At its maximum dV/dx = A/x² − F = 0, so

x_m = √(A/F).

Both lowering terms then equal √(AF), and the total lowering is

ΔB = 2√(AF) = 2Fx_m.

If the optical relative permittivity is set to 2.15 for this example, x_m = 1.29 nm and ΔB = 0.26 eV. Replacing B by B − ΔB raises f from 0.0205 to 0.0247, an increase of 20 %.

The electron must still reach the maximum. If any collision counts as a loss, the path is taken along the normal, and the mean free path in the oxide is a rough 3.0 nm, the survival probability is

exp(−1.29/3.0) = 0.65.

This is an upper limit, because an electron that moves obliquely travels farther before it reaches the maximum. The gap is not small, since the normal motion slows on the rise while the parallel motion does not. Following the bent paths with equal masses, the average over the cone is about 0.52.

The field also permits tunnelling. For this estimate, leave out the image force and keep equal masses. An electron whose normal energy lies d below the top sees a triangular barrier of thickness d/F. The WKB (slowly varying wave) exponent is

2 ∫ from 0 to d/F of √[2m(d − Fx)]/ħ dx = 4√(2m) d^(3/2)/(3ħF).

Adding exp(−exponent) as the tunnelling probability for directions just outside the cone increases f by 0.0009, or 4 % of its classical value. This is an overestimate by about a factor of five: the exponential rises to 1 at the top of the barrier, whereas a sharp front still reflects most of the wave there. The exact solution for the triangular barrier, in Airy functions, transmits 0.16 at the top and adds 0.00016, or 0.8 % of f.

**10. The real gate and oxide**

The parameters are rough values for aluminium on SiO₂, and the field is about a tenth of a rough breakdown field of 10 MV/cm. A real gate breaks the assumption of a single energy: with the flat distribution above, the fraction drops to 15 % of f. It also breaks the assumption of loss-free travel. For electrons excited 5.0 nm from the interface, with a rough mean free path of 5.0 nm in the metal, weighting each direction by exp[−5.0/(5.0 cosθ)] leaves 0.0074, or 36 % of f. Nor is the interface perfectly flat and uniform: the oxide is amorphous, so the parallel momentum need not be conserved. Scattering there can let electrons from outside the cone cross, or turn back electrons from inside it. Temperature matters less while E − B is much larger than kT: adding kT = 0.026 eV at 300 K to E raises f by 0.0004, about 2 %, and Fermi occupation at 300 K raises the flat-distribution average by about 0.1 %. Near threshold this fails. At a photon energy of 3.25 eV the same average rises by about 80 %, and at 3.2 eV it is no longer zero. These estimates change one assumption at a time, and they should not simply be multiplied, because the effects depend on the same angles and energies. The 2.05 % is thus the size of a classical escape cone, not a predicted photocurrent per absorbed photon. The numerical output below lists the input values and the main results.

Table of computed values

```
Fermi energy (rough): 11.7 eV
Barrier above Fermi level (rough): 3.2 eV
Photon energy: 4.5 eV
Electron energy E: 16.2 eV
Step height B: 14.9 eV
Excess E-B: 1.3 eV
B/E: 0.91975 (no unit)
Critical cosine, formula: 0.95904 (no unit)
Critical cosine, trajectories: 0.95900 (no unit)
Critical angle: 16.46 degrees
Escape fraction f: 0.02048 (no unit)
Escape fraction f in percent: 2.05 %
Sampled directions: 100000 (count)
Escape fraction, trajectories: 0.02037 (no unit)
Threshold estimate of f: 0.02181 (no unit)
Fraction of forward electrons: 0.04096 (no unit)
Fraction of incident flux: 0.08025 (no unit)
Incident flux, trajectories: 0.08023 (no unit)
f with wrong energy zero: 0.07836 (no unit)
Oxide/metal mass ratio (rough): 0.50 (no unit)
f with unequal masses: 0.01013 (no unit)
Sharp-step transmission, normal: 0.6881 (no unit)
Same, wave integration: 0.6886 (no unit)
Soft-step width parameter: 0.10 nm
Soft-step transmission, normal: 0.9994 (no unit)
f with sharp-step reflection: 0.01069 (no unit)
Reflection result / classical f: 0.522 (no unit)
Oxide field: 1.0 MV/cm
Breakdown field (rough): 10 MV/cm
Field/breakdown field: 0.10 (no unit)
Optical permittivity (rough): 2.15 (relative)
Image-force lowering: 0.259 eV
Distance to barrier maximum: 1.29 nm
f with image-force lowering: 0.02466 (no unit)
Oxide mean free path (rough): 3.0 nm
Survival to barrier maximum: 0.650 (no unit)
Added f by tunnelling (WKB): 0.00087 (no unit)
Tunnelling addition / f: 0.043 (no unit)
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Change of f for E+kT: 0.00038 (no unit)
Metal mean free path (rough): 5.0 nm
Excitation depth: 5.0 nm
f with inelastic loss in metal: 0.00738 (no unit)
Loss result / classical f: 0.360 (no unit)
f averaged over flat energies: 0.00302 (no unit)
Flat-energy average / f: 0.147 (no unit)
```
